# The Lindhard string potential of an atomic row, part 1

(Sections cited here and not found follow in the second part.)

## I. From one atom to a row of atoms

### 1. Three energies at one distance

Take a row of silicon atoms along a $\langle110\rangle$ direction and place a boron ion 0.01585 nm from the axis of the row. Beside an atom its potential energy is about 3181 eV. Midway between two atoms, at the same distance from the axis, it is about 11 eV. Yet, with the atoms held at rest, boron ions of 1 MeV that approach this row at a small angle turn back nearly as if they had met a smooth wall whose height at that distance is 364 eV.

The number 364 eV is the average of the potential energy along the row. These notes derive the formula for this average and then ask when a moving ion responds to the average instead of to the separate atoms.

### 2. The atomic potential and the conventions

Let $Z_1$ be the atomic number of the ion, $Z_2$ that of the row atoms, and $R$ the distance between the two nuclei. Lindhard's standard potential is

$$
V(R)=Z_1Z_2e^2\left[\frac1R-\frac1{\sqrt{R^2+C^2a^2}}\right],\qquad C^2=3 .
$$

The Gaussian form is used, so $e^2$ stands for $e^2/(4\pi\varepsilon_0)=1.43996$ eV nm. $V$ is a potential energy, and it is positive because the first denominator is the smaller one: the ion is repelled.

The length $a$ is the screening length. With $a_0$ the Bohr radius, the example uses

$$
a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}},
$$

which for boron ($Z_1=5$) and silicon ($Z_2=14$) gives $a=0.01585$ nm. This expression and the value $C^2=3$ are inputs of the model. The integral below holds for any positive $C^2a^2$.

Two limits show what $V$ contains. For $R\ll Ca$ the first term dominates and $V\approx Z_1Z_2e^2/R$, the repulsion of bare nuclei. For $R\gg Ca$, expand the second term:

$$
\frac1{\sqrt{R^2+C^2a^2}}=\frac1R\left(1+\frac{C^2a^2}{R^2}\right)^{-1/2}
\approx\frac1R-\frac{C^2a^2}{2R^3}.
$$

The terms $1/R$ cancel, and

$$
V(R)\approx\frac{Z_1Z_2e^2\,C^2a^2}{2R^3}.
$$

The electrons of the atom have screened the nucleus, but the remaining tail falls as a power of $R$ and not exponentially. This tail makes the integral along the row converge. It also causes a difficulty when many rows are added, which Part II treats.

### 3. The average along the row

The row is taken to be straight, infinite and static, with one atom at each point $z=nd$, where $n$ runs over all integers. Let $r>0$ be the distance of the ion from the axis. The distance to atom $n$ is $\sqrt{r^2+(z-nd)^2}$, so the potential energy due to the whole row is

$$
V_{\rm row}(r,z)=\sum_{n=-\infty}^{\infty}V\!\left(\sqrt{r^2+(z-nd)^2}\right).
$$

It repeats with period $d$ in $z$. Define the string potential as its mean over one period:

$$
U(r)=\frac1d\int_{-d/2}^{d/2}V_{\rm row}(r,z)\,dz .
$$

Every term of the sum is positive, so the sum and the integral may be interchanged. In term $n$ put $z'=z-nd$. As $z$ runs from $-d/2$ to $d/2$, $z'$ runs from $-nd-d/2$ to $-nd+d/2$. These intervals, taken for all $n$, cover the whole line once and without gaps. Therefore

$$
U(r)=\frac1d\int_{-\infty}^{\infty}V\!\left(\sqrt{r^2+z^2}\right)dz .
$$

The mean of many atoms over one cell equals the integral of one atom over the whole line, divided by $d$. This step uses the regular spacing of the row but not the form of $V$.

### 4. Why the two terms must stay together

Write

$$
s^2=r^2+C^2a^2,\qquad p=\sqrt{r^2+z^2},\qquad q=\sqrt{s^2+z^2}.
$$

The integral needed is

$$
J=\int_{-\infty}^{\infty}\left(\frac1p-\frac1q\right)dz,\qquad U(r)=\frac{Z_1Z_2e^2}{d}\,J .
$$

For large $|z|$ both $1/p$ and $1/q$ approach $1/|z|$, whose integral grows as a logarithm without limit. Neither term can be integrated alone over the infinite line. Their difference behaves better:

$$
\frac1p-\frac1q=\frac{q-p}{pq}=\frac{q^2-p^2}{pq(p+q)}=\frac{C^2a^2}{pq(p+q)} .
$$

The middle step multiplies numerator and denominator by $p+q$, and the last uses $q^2-p^2=s^2-r^2=C^2a^2$. For large $|z|$ the denominator tends to $2|z|^3$, so the integrand falls as $C^2a^2/(2|z|^3)$ and $J$ is finite.

To integrate the terms one at a time, both must be cut at the same position $|z|=L$, and $L$ is sent to infinity after the subtraction.

### 5. The integral

For the first term put $z=r\sinh t$. Then $dz=r\cosh t\,dt$, and $\sqrt{r^2+z^2}=r\sqrt{1+\sinh^2t}=r\cosh t$. The integrand becomes $dt$, so

$$
\int_{-L}^{L}\frac{dz}{\sqrt{r^2+z^2}}=2\,{\rm arsinh}\frac Lr .
$$

The second term has the same form with $s$ in place of $r$. The cut integral is

$$
J_L=2\left[{\rm arsinh}\frac Lr-{\rm arsinh}\frac Ls\right].
$$

The inverse function can be written as a logarithm. If $x=\sinh t=(e^t-e^{-t})/2$, multiplication by $2e^t$ gives $e^{2t}-2xe^t-1=0$. The positive root is $e^t=x+\sqrt{x^2+1}$, and hence ${\rm arsinh}\,x=\ln(x+\sqrt{x^2+1})$. With $x=L/r$,

$$
{\rm arsinh}\frac Lr=\ln\frac{L+\sqrt{L^2+r^2}}{r}.
$$

Subtract the same expression with $s$:

$$
J_L=2\ln\frac sr+2\ln\frac{L+\sqrt{L^2+r^2}}{L+\sqrt{L^2+s^2}} .
$$

As $L\to\infty$, numerator and denominator of the last fraction both approach $2L$. The fraction tends to 1 and its logarithm to 0. What remains is

$$
J=2\ln\frac sr=\ln\frac{s^2}{r^2}=\ln\left(1+\frac{C^2a^2}{r^2}\right).
$$

The string potential is therefore

$$
\boxed{U(r)=\frac{Z_1Z_2e^2}{d}\ln\left(1+\frac{C^2a^2}{r^2}\right)}
$$

The factor 2 from the two halves of the line has turned the ratio $s/r$ into its square.

The common cut-off matters. Suppose one substitutes $z=r\sinh t$ in the first term and $z=s\sinh t$ in the second, and then cuts both at the same $t=T$. Each term gives $2T$ and the difference is zero. The error is that equal $T$ means unequal lengths, $L_1=r\sinh T$ and $L_2=s\sinh T$. For large cut-offs, unequal lengths add $2\ln(L_1/L_2)=2\ln(r/s)$ to the answer, and this cancels the true value $2\ln(s/r)$.

### 6. A second derivation, through the force

The cut-off can be avoided by integrating the force. The component of the averaged force away from the row is $-U'(r)$. Since

$$
-\frac{\partial}{\partial r}\frac1{\sqrt{r^2+z^2}}=\frac{r}{(r^2+z^2)^{3/2}},
$$

and similarly for the second term, where $s^2$ contains $r^2$,

$$
-U'(r)=\frac{Z_1Z_2e^2}{d}\int_{-\infty}^{\infty}\left[\frac{r}{(r^2+z^2)^{3/2}}-\frac{r}{(s^2+z^2)^{3/2}}\right]dz .
$$

Now each term converges alone. With $z=r\tan\theta$ one has $dz=r\,d\theta/\cos^2\theta$ and $(r^2+z^2)^{3/2}=r^3/\cos^3\theta$, so

$$
\int_{-\infty}^{\infty}\frac{dz}{(r^2+z^2)^{3/2}}=\frac1{r^2}\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta=\frac2{r^2}.
$$

The second integral is $2/s^2$. Hence

$$
-U'(r)=\frac{2Z_1Z_2e^2}{d}\left[\frac1r-\frac r{s^2}\right]
=\frac{2Z_1Z_2e^2}{d}\,\frac{C^2a^2}{r\,(r^2+C^2a^2)} ,
$$

where $s^2-r^2=C^2a^2$ was used again. Integrate from $r$ to infinity, with $U(\infty)=0$:

$$
U(r)=\frac{Z_1Z_2e^2}{d}\left[\ln\frac{\rho^2}{\rho^2+C^2a^2}\right]_{\rho=r}^{\rho=\infty}
=\frac{Z_1Z_2e^2}{d}\ln\frac{r^2+C^2a^2}{r^2}.
$$

This is the same result.

The force has a direct meaning. A line of bare nuclei with charge $Z_2e/d$ per unit length would repel the ion with the force $2Z_1Z_2e^2/(dr)$. The actual force is this value times $C^2a^2/(r^2+C^2a^2)$, which is the fraction left by screening. At $r=a$ the fraction is $3/4$.

### 7. Near and far from the row

For $r\ll Ca$ take $C^2a^2/r^2$ out of the logarithm:

$$
U(r)=\frac{Z_1Z_2e^2}{d}\left[2\ln\frac{Ca}{r}+\ln\left(1+\frac{r^2}{C^2a^2}\right)\right]
\approx\frac{2Z_1Z_2e^2}{d}\ln\frac{Ca}{r}.
$$

This is the potential of a charged line. It rises without limit at the axis, but more slowly than the $1/R$ of a single nucleus.

For $r\gg Ca$ use $\ln(1+x)\approx x$:

$$
U(r)\approx\frac{Z_1Z_2e^2\,C^2a^2}{d\,r^2}.
$$

The atomic tail $1/R^3$ has become $1/r^2$, since integration along a line removes one power of distance.

### 8. Numbers for boron beside silicon

The lattice parameter of silicon is 0.54310 nm. Neighbours along $\langle110\rangle$ are separated by this length divided by $\sqrt2$, so $d=0.38403$ nm. The energy scale of the row is

$$
\frac{Z_1Z_2e^2}{d}=\frac{5\times14\times1.43996}{0.38403}\ {\rm eV}=262.5\ {\rm eV}.
$$

At $r=a$ the logarithm is $\ln(1+3)=\ln4=1.3863$, and $U(a)=262.47\times1.3863=363.9$ eV. An explicit sum over 4001 atoms, averaged numerically over one period, also gives 363.864 eV.

At other distances:

- $r=0.01$ nm: $U=563$ eV
- $r=0.02$ nm: $U=278$ eV
- $r=0.05$ nm: $U=69.2$ eV
- $r=0.10$ nm: $U=19.1$ eV

Direct numerical integration of the atomic potential gives the same values to all printed digits. The screening distance is $Ca=0.02746$ nm. At 0.01 nm the near form gives $2\times262.47\ln2.746=530$ eV, which is 6% below the full formula. At 0.10 nm the far form gives $262.47\times(0.2746)^2=19.8$ eV, 4% above it.

### 9. How much of the line matters

The part of $J$ lost by stopping at $|z|=L$ is

$$
J-J_L=2\ln\frac{L+\sqrt{L^2+s^2}}{L+\sqrt{L^2+r^2}} .
$$

For $L\gg s$, $\sqrt{L^2+s^2}\approx L+s^2/(2L)$, and likewise with $r$. The fraction is then close to $1+(s^2-r^2)/(4L^2)$, so

$$
J-J_L\approx\frac{C^2a^2}{2L^2}.
$$

At $r=a$ and $L=3d$ the estimate is $2.840\times10^{-4}$, and numerical integration gives $2.839\times10^{-4}$.

With $L=d/2$, the part of the line within half a spacing of an atom already supplies 99.27% of the integral at $r=a$. Close to the row, the averaged potential is thus almost entirely the effect of the nearest atom, spread evenly over its own cell. This explains the contrast in the opening figures. About 90% of the 364 eV comes from the quarter of each period nearest to an atom, where the potential energy has a high peak. Between the peaks there is little.

## II. When an ion responds to the average

### 10. Symbols and results carried over

An ion of atomic number $Z_1$ moves at distance $r$ from a row of atoms $Z_2$ with spacing $d$. The $z$ axis lies along the row. With screening length $a$ and $C^2=3$, put $s^2=r^2+C^2a^2$ and

$$
U_0=\frac{Z_1Z_2e^2}{d}.
$$

The string potential, which is the mean of the row potential $V_{\rm row}(r,z)$ over $z$, and its force are

$$
U(r)=U_0\ln\left(1+\frac{C^2a^2}{r^2}\right),\qquad
-U'(r)=\frac{2U_0\,C^2a^2}{r(r^2+C^2a^2)} .
$$

For boron beside a silicon $\langle110\rangle$ row, $d=0.38403$ nm, $a=0.01585$ nm, $U_0=262.5$ eV and $U(a)=363.9$ eV.

### 11. What the average leaves out

$V_{\rm row}$ is even and periodic in $z$. It is therefore its mean plus a cosine series:

$$
V_{\rm row}(r,z)=U(r)+\sum_{n=1}^{\infty}A_n(r)\cos k_nz,\qquad k_n=\frac{2\pi n}{d}.
$$

The coefficient is $A_n=(2/d)\int_{-d/2}^{d/2}V_{\rm row}\cos k_nz\,dz$. A shift of $z$ by a multiple of $d$ leaves $\cos k_nz$ unchanged, so the cells again join into one line:

$$
A_n=\frac2d\int_{-\infty}^{\infty}V\!\left(\sqrt{r^2+z^2}\right)\cos k_nz\,dz .
$$

To evaluate it, write each inverse root as a Gaussian integral,

$$
\frac1{\sqrt{r^2+z^2}}=\frac1{\sqrt\pi}\int_0^\infty\frac{du}{\sqrt u}\,e^{-u(r^2+z^2)} ,
$$

and use $\int_{-\infty}^{\infty}e^{-uz^2}\cos kz\,dz=\sqrt{\pi/u}\;e^{-k^2/(4u)}$. For the difference of the two terms in $V$ the weight $e^{-ur^2}-e^{-us^2}$ is positive and the double integral converges absolutely, so the order of integration may be changed. The result is

$$
\int_{-\infty}^{\infty}\left(\frac1p-\frac1q\right)\cos kz\,dz
=\int_0^\infty\frac{du}{u}\left(e^{-ur^2}-e^{-us^2}\right)e^{-k^2/(4u)} ,
$$

with $p=\sqrt{r^2+z^2}$ and $q=\sqrt{s^2+z^2}$. For $k>0$ the two parts now converge separately. In the first put $u=(k/2r)e^t$. Then $du/u=dt$, and the exponent is $-(kr/2)(e^t+e^{-t})=-kr\cosh t$. The first part is

$$
\int_{-\infty}^{\infty}e^{-kr\cosh t}\,dt=2K_0(kr),\qquad
K_0(x)=\int_0^\infty e^{-x\cosh t}\,dt ,
$$

where the second equation defines the modified Bessel function $K_0$. The second part is $2K_0(ks)$. Collecting factors,

$$
A_n(r)=4U_0\left[K_0(k_nr)-K_0(k_ns)\right].
$$

Since $\cosh t\ge1+t^2/2$, one has $K_0(x)\le\sqrt{\pi/(2x)}\;e^{-x}$. The ripple along the row thus dies off at least as fast as $e^{-2\pi r/d}$, whose decay length is $d/2\pi=0.061$ nm, while $U$ far from the row falls only as $1/r^2$.

Near the row the ripple is large. At $r=a$ the first coefficient $A_1$ is 1.77 times $U$, and at $r=10a$ it is still 0.34 times $U$. The string potential is therefore a poor map of the local potential energy in the region where ions turn. Its use there rests on the motion of the ion.

### 12. Motion at a small angle

Let the ion have mass $M$, speed $v$ and energy $E=Mv^2/2$, and let it move at a small angle to the row, so that its speed along $z$ is nearly $v$ and nearly constant. At 1 MeV this is reasonable: the potential energy of 3.2 keV beside an atom at $r=a$ is 0.3% of $E$.

Consider an ion heading straight for the axis, so that its path lies in one plane. Time can be replaced by $z$ through $dt=dz/v$. With a prime on $r$ denoting $d/dz$, the transverse acceleration is $v^2r''$ and

$$
2E\,r''=-\frac{\partial V_{\rm row}}{\partial r}.
$$

If the ion passes many atoms while $r$ changes little, the force may be replaced by its mean, $-U'(r)$. Multiply $2Er''+U'(r)=0$ by $r'$. The left side becomes a total derivative:

$$
\frac{d}{dz}\left[E\,r'^2+U(r)\right]=0 .
$$

The slope $r'$ is the angle $\psi$ to the row, up to sign. The conserved quantity

$$
E_\perp=E\psi^2+U(r)
$$

is the transverse energy. Its first term is the transverse kinetic energy, since $M(v\psi)^2/2=E\psi^2$.

The string potential $U(r)$ of a static row has been derived, and it has been shown that an ion which responds to the averaged force conserves the transverse energy $E_\perp$. It remains to find where such an ion turns, at what energies and distances the averaging holds, and how thermal vibration, the choice of screening, the other rows of the crystal and energy loss affect the picture.

Numbers in the example were calculated in double precision.
